# Choosing Collision Candidates and Majorant in No-Time-Counter Gas Simulation: verification in Python

```python
# Result under test: drawing on average N(N-1) F S dt/(2V) random pairs and
# accepting each with probability sigma(g) g/S reproduces the gas collision rate.
# N: simulated particles in a cell of volume V; F: molecules per particle;
# g: relative speed; sigma: cross-section; S: majorant of sigma*g; dt: time step.
# Model: sigma = sigma0*(g0/g)**s, g0 = sqrt(4kT/m). Scaled speed: x = g/g0.
# At fixed real density and fixed S the number of tested pairs is linear in N.
import itertools
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import gamma, gammaincc
from scipy.stats import poisson

rng = np.random.default_rng(271828)
uniform = random.Random(314159).random

# Round model inputs, in SI units
pressure = 1.0 * const.torr
temperature = 500.0
mass = 28.0 * const.atomic_mass
diameter = 0.4e-9
s = 0.5
power = 1.0 - s
cell_width = 20e-6
dt = 10e-9
cap = 4.0
gap = 1e-3

density = pressure / (const.k * temperature)
sigma0 = math.pi * diameter**2
g0 = math.sqrt(4 * const.k * temperature / mass)
strength = density * sigma0 * g0 * dt


def mean_power(p):
    """Maxwellian mean of x**p."""
    return 2 / math.sqrt(math.pi) * gamma((p + 3) / 2)


def lost_fraction(c):
    """Part of the equilibrium rate lost when sigma*g is capped at x=c."""
    a = (power + 3) / 2
    upper = gamma(a) * gammaincc(a, c*c)
    return (upper - c**power * gamma(1.5) * gammaincc(1.5, c*c)) / gamma(a)


def maxwell_speed(x):
    return 4 / math.sqrt(math.pi) * x*x * math.exp(-x*x)


# Equilibrium averages and truncation loss against direct quadrature
for p in (power, 1.0):
    direct = quad(lambda x: x**p * maxwell_speed(x), 0, 12, epsabs=1e-12)[0]
    assert abs(direct - mean_power(p)) < 1e-8
for c in (1.0, 2.0, 4.0):
    tail = quad(lambda x: (x**power - c**power) * maxwell_speed(x),
                c, c + 6, epsabs=0, epsrel=1e-9)[0]
    assert abs(tail / mean_power(power) / lost_fraction(c) - 1) < 1e-6

# Pair-by-pair frequencies in a frozen, strongly nonequilibrium cell
frozen = 0.3 * rng.standard_normal((6, 3))
frozen[:3, 0] += 1.0
frozen[3:, 0] -= 1.0
weight = np.linalg.norm(frozen[:, None] - frozen[None], axis=2)**power
majorant = 1.2 * weight.max()
pair_scale = 0.05
trials = 400000
mean_draws = 15 * pair_scale * majorant
draws = int(np.floor(mean_draws + rng.random(trials)).sum())
first = rng.integers(6, size=draws)
second = (first + rng.integers(1, 6, size=draws)) % 6
accepted = rng.random(draws) < weight[first, second] / majorant
low = np.minimum(first, second)[accepted]
high = np.maximum(first, second)[accepted]
observed = np.bincount(6 * low + high, minlength=36).reshape(6, 6)
upper_pairs = np.triu_indices(6, 1)
expected = trials * pair_scale * weight[upper_pairs]
chi_square = float(((observed[upper_pairs] - expected)**2 / expected).sum())
assert chi_square < 45

# Four-velocity gas: Poisson mixture of candidate operations against expm
directions = (1 + 0j, 1j, -1 + 0j, -1j)
states = list(itertools.product(range(4), repeat=4))
index = {state: k for k, state in enumerate(states)}
generator = np.zeros((256, 256))
candidate = np.zeros((256, 256))
discrete_scale, discrete_majorant = 0.3, 2.0**power
for row, state in enumerate(states):
    for i in range(4):
        for j in range(4):
            if i == j:
                continue
            vi, vj = directions[state[i]], directions[state[j]]
            rate_weight = abs(vi - vj)**power
            outcomes = [(a, b) for a in range(4) for b in range(4)
                        if directions[a] + directions[b] == vi + vj]
            accept = rate_weight / discrete_majorant
            candidate[row, row] += (1 - accept) / 12
            for a, b in outcomes:
                new = list(state)
                new[i], new[j] = a, b
                column = index[tuple(new)]
                candidate[row, column] += accept / (12 * len(outcomes))
                if i < j:
                    rate = discrete_scale * rate_weight / len(outcomes)
                    generator[row, column] += rate
                    generator[row, row] -= rate
discrete_mean = 6 * discrete_scale * discrete_majorant
mixture = np.zeros((256, 256))
operation = np.eye(256)
for count in range(50):
    mixture += poisson.pmf(count, discrete_mean) * operation
    operation = operation @ candidate
operator_error = float(np.abs(mixture - expm(generator)).max())
assert operator_error < 1e-11


def simulate(mean_number, cells, steps, c, keep_fraction=True):
    """Run independent equilibrium cells with sequential velocity updates."""
    scale = strength / mean_number
    top = c**power
    hits_per_cell = []
    candidates = 0
    pairs = 0
    for number in rng.poisson(mean_number, cells):
        n = int(number)
        v = (0.5 * rng.standard_normal((n, 3))).tolist()
        pairs += n * (n - 1) // 2
        mean_candidates = 0.5 * n * (n - 1) * scale * top
        hits = 0
        for _ in range(steps):
            m = int(mean_candidates + (uniform() if keep_fraction else 0))
            candidates += m
            for _ in range(m):
                i = int(uniform() * n)
                j = int(uniform() * (n - 1))
                j += j >= i
                a, b = v[i], v[j]
                g = math.dist(a, b)
                if uniform() * top >= g**power:
                    continue
                hits += 1
                cosine = 2 * uniform() - 1
                sine = math.sqrt(1 - cosine * cosine)
                phi = 2 * math.pi * uniform()
                half = (0.5 * g * cosine, 0.5 * g * sine * math.cos(phi),
                        0.5 * g * sine * math.sin(phi))
                centre = [(p + q) / 2 for p, q in zip(a, b)]
                v[i] = [p + q for p, q in zip(centre, half)]
                v[j] = [p - q for p, q in zip(centre, half)]
        hits_per_cell.append(hits / steps)
    values = np.array(hits_per_cell)
    error = values.std(ddof=1) / math.sqrt(cells)
    return values.mean(), error, candidates / (cells * steps), pairs / cells


# Correct physical rate at two resolutions of the same real gas
results = {}
for number, cells in ((30, 16000), (120, 4000)):
    result = simulate(number, cells, 5, cap)
    theory = 0.5 * number * strength * mean_power(power)
    theory *= 1 - lost_fraction(cap)
    assert abs(result[0] - theory) < 4 * result[1]
    assert result[1] / theory < 0.01
    results[number] = (theory,) + result
candidate_growth = results[120][3] / results[30][3]
pair_growth = results[120][4] / results[30][4]
assert abs(candidate_growth - 4) < 0.15
assert abs(pair_growth - 16) < 0.6

# A deliberately low majorant must lose the predicted part of the rate
low_cap = simulate(30, 10000, 5, 1.0)
low_theory = 15 * strength * mean_power(power) * (1 - lost_fraction(1.0))
assert abs(low_cap[0] - low_theory) < 4 * low_cap[1]

# Discarding the fractional candidate must lose the predicted collisions
top = cap**power
numbers = np.arange(0, 150)
means = 0.5 * numbers * (numbers - 1) * strength / 30 * top
kept = float((poisson.pmf(numbers, 30) * np.floor(means)).sum())
kept_fraction = kept / (15 * strength * top)
floor_run = simulate(30, 10000, 5, cap, keep_fraction=False)
floor_theory = results[30][0] * kept_fraction
assert abs(floor_run[0] - floor_theory) < 4 * floor_run[1]


def relax(counts, acceptance):
    """Mean remaining stress anisotropy for constant sigma*g, N=5."""
    cells = len(counts)
    v = np.zeros((cells, 5, 3))
    v[:, :, 0] = [2, -2, 1, -1, 0]
    start = 20 / 3
    for k in range(int(counts.max())):
        active = (counts > k) & (rng.random(cells) < acceptance)
        rows = np.flatnonzero(active)
        i = rng.integers(5, size=rows.size)
        j = (i + rng.integers(1, 5, size=rows.size)) % 5
        a, b = v[rows, i], v[rows, j]
        axis = rng.standard_normal((rows.size, 3))
        axis /= np.linalg.norm(axis, axis=1)[:, None]
        half = 0.5 * np.linalg.norm(a - b, axis=1)[:, None] * axis
        v[rows, i] = (a + b) / 2 + half
        v[rows, j] = (a + b) / 2 - half
    stress = (v[:, :, 0]**2).sum(axis=1) - (v**2).sum(axis=(1, 2)) / 3
    return stress.mean() / start, stress.std() / start / math.sqrt(cells)


def rounded_factor(mean, q):
    whole = math.floor(mean)
    return (1 - q)**whole * (1 - (mean - whole) * q)


copies = 100000
relax_cases = {
    "fixed": (np.full(copies, 4), 1.0, (1 - 1/4)**4),
    "loose": (np.full(copies, 8), 0.5, (1 - 1/8)**8),
    "rounded": (np.floor(2.5 + rng.random(copies)).astype(int), 1.0,
                rounded_factor(2.5, 1/4)),
    "Poisson": (rng.poisson(4, copies), 1.0, math.exp(-1)),
}
relax_results = {}
for name, (counts, acceptance, prediction) in relax_cases.items():
    value, error = relax(counts, acceptance)
    assert error < 0.003 and abs(value - prediction) < 4.5 * error
    relax_results[name] = (value, prediction)

# Conservation bound on the largest possible relative speed
sample = rng.standard_normal((200000, 3, 3))
centred = sample - sample.mean(axis=1)[:, None]
ratio = ((sample[:, 0] - sample[:, 1])**2).sum(axis=1)
ratio /= 2 * (centred**2).sum(axis=(1, 2))
assert 0.99 < ratio.max() <= 1 + 1e-12

# Physical rates and estimates of neglected effects. The relaxation excess uses
# the constant-sigma*g formula with the mean acceptance. It errs low for this gas,
# where fast pairs carry more anisotropy and are accepted more often.
mean_sigma_g = sigma0 * g0 * mean_power(power)
frequency = density * mean_sigma_g
mean_speed = math.sqrt(8 * const.k * temperature / (math.pi * mass))
free_path = mean_speed / frequency
volume = cell_width**3
volume_rate = 0.5 * density**2 * mean_sigma_g
cool = temperature - 50
cool_density = pressure / (const.k * cool)
cool_speed = math.sqrt(4 * const.k * cool / mass)
cool_frequency = (cool_density * sigma0 * g0**s * cool_speed**power
                  * mean_power(power))
precursor_share, precursor_mass, precursor_diameter = 0.05, 72.0, 0.7e-9
reduced = 28.0 * precursor_mass / (28.0 + precursor_mass)
cross_ratio = ((diameter + precursor_diameter) / (2 * diameter))**2
cross_ratio *= math.sqrt(14.0 / reduced)
precursor_change = precursor_share * (cross_ratio - 1)
wall_frequency = mean_speed / (2 * gap)
wavelength = const.h / (0.5 * mass * g0 * mean_power(1.0))
acceptance = mean_power(power) * (1 - lost_fraction(cap)) / top
q30 = acceptance / 29
mean30 = 0.5 * 30 * 29 * strength / 30 * top
relax_excess = -math.log(rounded_factor(mean30, q30)) / (q30 * mean30) - 1

print(f"Pressure {pressure/const.torr:.1f} Torr; temperature {temperature:.0f} K")
print(f"Mass {mass/const.atomic_mass:.0f} u; diameter {diameter*1e9:.1f} nm; s {s:.1f}")
print(f"Cell width {cell_width*1e6:.0f} um; time step {dt*1e9:.0f} ns")
print(f"Number density {density*1e-6:.4e} cm^-3")
print(f"Reference cross-section {sigma0*1e18:.4f} nm^2")
print(f"Reference speed g0 {g0:.1f} m/s; mean speed {mean_speed:.1f} m/s")
print(f"Mean sigma*g / (sigma0*g0) {mean_power(power):.5f}")
print(f"Mean sigma*g {mean_sigma_g*1e6:.4e} cm^3/s")
print(f"Collision frequency per molecule {frequency*1e-6:.3f} per us")
print(f"Mean free path {free_path*1e6:.2f} um")
print(f"Collision rate per volume {volume_rate*1e-6:.4e} cm^-3 s^-1")
print(f"Dimensionless n*sigma0*g0*dt {strength:.5f}")
print(f"Majorant: x cap {cap:.1f}; S/(sigma0*g0) {top:.3f}")
print(f"Rate fraction lost at this cap {lost_fraction(cap):.3e}")
print(f"Acceptance {acceptance:.4f}; candidates/collision {1/acceptance:.3f}")
for number in (30, 120):
    theory, measured, error, tested, pairs = results[number]
    print(f"Mean N {number}: molecules per particle {density*volume/number:.4e}")
    print(f"  collisions/cell/step: theory {theory:.4f}")
    print(f"  simulation {measured:.4f} +/- {error:.4f} (1 std. error)")
    print(f"  candidates/cell/step: theory {0.5*number*strength*top:.4f}")
    print(f"  counted {tested:.4f}; all pairs {pairs:.1f}")
    print(f"  strict x bound at mean energy {math.sqrt(1.5*(number-1)):.2f}")
print(f"Fourfold N: candidates x{candidate_growth:.3f}, pairs x{pair_growth:.3f}")
print(f"N^2 instead of N(N-1), mean N 30: excess {100/30:.2f} %")
print(f"Fraction discarded, mean N 30: rate loss {100*(1-kept_fraction):.2f} %")
print(f"  simulated {floor_run[0]:.4f}, predicted {floor_theory:.4f} per step")
print(f"Cap x=1: predicted rate loss {100*lost_fraction(1.0):.2f} %")
print(f"  simulated {low_cap[0]:.4f}, predicted {low_theory:.4f} per step")
print(f"Frozen-cell chi-square {chi_square:.2f} for 15 pairs")
print(f"Poisson operator identity: max error {operator_error:.1e}")
print("Remaining anisotropy, N=5 (simulation, prediction):")
for name, (value, prediction) in relax_results.items():
    print(f"  {name}: {value:.4f}, {prediction:.4f}")
print(f"Rounded-count relaxation excess, N=30 est. for constant sigma*g {100*relax_excess:.3f} %")
print(f"Cell width/free path {cell_width/free_path:.3f}")
print(f"Collision probability scale nu*dt {frequency*dt:.4f}")
print(f"Mean travel/cell width {mean_speed*dt/cell_width:.3f}")
print(f"50 K cooler, same pressure: frequency +{100*(cool_frequency/frequency-1):.2f} %")
print(f"Precursor: {100*precursor_share:.0f} %, {precursor_mass:.0f} u, {precursor_diameter*1e9:.1f} nm")
print(f"  hard-sphere frequency change {100*precursor_change:.2f} %")
print(f"s=0 at same sigma0,g0: rate +{100*(mean_power(1.0)/mean_power(power)-1):.2f} %")
print(f"Wall/gas collision frequency, {gap*1e3:.0f} mm gap {wall_frequency/frequency:.4f}")
print(f"Finite-size scale n*d^3 {density*diameter**3:.3e}")
print(f"Relative de Broglie wavelength/diameter {wavelength/diameter:.4f}")
print("verified")
```

Running it gives:

```
Pressure 1.0 Torr; temperature 500 K
Mass 28 u; diameter 0.4 nm; s 0.5
Cell width 20 um; time step 10 ns
Number density 1.9313e+16 cm^-3
Reference cross-section 0.5027 nm^2
Reference speed g0 770.6 m/s; mean speed 614.9 m/s
Mean sigma*g / (sigma0*g0) 1.03705
Mean sigma*g 4.0172e-10 cm^3/s
Collision frequency per molecule 7.758 per us
Mean free path 79.25 um
Collision rate per volume 7.4919e+22 cm^-3 s^-1
Dimensionless n*sigma0*g0*dt 0.07481
Majorant: x cap 4.0; S/(sigma0*g0) 2.000
Rate fraction lost at this cap 1.552e-08
Acceptance 0.5185; candidates/collision 1.929
Mean N 30: molecules per particle 5.1501e+06
  collisions/cell/step: theory 1.1638
  simulation 1.1647 +/- 0.0043 (1 std. error)
  candidates/cell/step: theory 2.2444
  counted 2.2401; all pairs 448.8
  strict x bound at mean energy 6.60
Mean N 120: molecules per particle 1.2875e+06
  collisions/cell/step: theory 4.6550
  simulation 4.6796 +/- 0.0175 (1 std. error)
  candidates/cell/step: theory 8.9775
  counted 9.0071; all pairs 7221.2
  strict x bound at mean energy 13.36
Fourfold N: candidates x4.021, pairs x16.090
N^2 instead of N(N-1), mean N 30: excess 3.33 %
Fraction discarded, mean N 30: rate loss 21.77 %
  simulated 0.9025, predicted 0.9105 per step
Cap x=1: predicted rate loss 10.83 %
  simulated 1.0395, predicted 1.0377 per step
Frozen-cell chi-square 17.72 for 15 pairs
Poisson operator identity: max error 4.4e-16
Remaining anisotropy, N=5 (simulation, prediction):
  fixed: 0.3159, 0.3164
  loose: 0.3446, 0.3436
  rounded: 0.4936, 0.4922
  Poisson: 0.3663, 0.3679
Rounded-count relaxation excess, N=30 est. for constant sigma*g 0.846 %
Cell width/free path 0.252
Collision probability scale nu*dt 0.0776
Mean travel/cell width 0.307
50 K cooler, same pressure: frequency +8.22 %
Precursor: 5 %, 72 u, 0.7 nm
  hard-sphere frequency change 2.88 %
s=0 at same sigma0,g0: rate +8.81 %
Wall/gas collision frequency, 1 mm gap 0.0396
Finite-size scale n*d^3 1.236e-06
Relative de Broglie wavelength/diameter 0.0819
verified
```
